# Why an s-wave tunnelling tip reads density at its centre: a program that tests the result

```python
# RESULT UNDER TEST (s-wave tip, low bias):
#   M = (2 pi hbar^2/m) C psi_s(r0)
#   G = (2e^2/h) 4 pi^2 (2 pi hbar^2/m)^2 C^2 D_t rho_s(r0, E_F)
# M: Bardeen matrix element; r0: centre of the tip's s-wave tail
# C exp(-kappa r)/r; kappa: vacuum decay constant at the Fermi level;
# D_t: tip states per eV and spin; rho_s: sample local density of states
# per eV, nm^3 and spin, in the absence of the tip.
# Lengths are in nm and energies in eV throughout.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import j0

H2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m, eV nm^2
G0 = 2 * sc.e**2 / sc.h                            # conductance quantum, S
fermi, phi = 5.5, 5.0
radius, z0, width = 0.15, 0.60, 1.0
bias, temperature = 0.020, 300.0
gap = z0 - radius
kappa = np.sqrt(phi / H2M)
k_f = np.sqrt(fermi / H2M)
k_step = np.sqrt((fermi + phi) / H2M)

# ---- apex orbital: s state of a finite spherical well, bound by phi ----
q_well = brentq(lambda q: q * np.cos(q * radius) + kappa * np.sin(q * radius),
                np.pi / 2 / radius, np.pi / radius)
C2 = kappa * np.exp(2 * kappa * radius) / (
    2 * np.pi * (1 + kappa * radius) * (1 + (kappa / q_well)**2))
C = np.sqrt(C2)
B = C * np.exp(-kappa * radius) / np.sin(q_well * radius)
norm = 4 * np.pi * (quad(lambda r: (B * np.sin(q_well * r))**2, 0, radius)[0]
                    + quad(lambda r: C2 * np.exp(-2 * kappa * r),
                           radius, radius + 3)[0])
assert abs(norm - 1) < 1e-7

# ---- Bardeen surface integral from its definition ----
r0 = np.array([0.13, 0.07, z0])


def tip_s(x, y, z):
    r = np.sqrt((x - r0[0])**2 + (y - r0[1])**2 + (z - r0[2])**2)
    return C * np.exp(-kappa * r) / r


def tip_pz(x, y, z):
    r = np.sqrt((x - r0[0])**2 + (y - r0[1])**2 + (z - r0[2])**2)
    return C * np.exp(-kappa * r) / r * (1 + 1 / (kappa * r)) * (z - r0[2]) / r


def gradient(f, x, y, z, h=1e-4):
    return ((f(x + h, y, z) - f(x - h, y, z)) / (2 * h),
            (f(x, y + h, z) - f(x, y - h, z)) / (2 * h),
            (f(x, y, z + h) - f(x, y, z - h)) / (2 * h))


def bardeen(tip, sample, height):
    step = 0.02
    line = np.arange(-125, 126) * step
    x, y = np.meshgrid(line + r0[0], line + r0[1], indexing="ij")
    z, h = height(x, y), 1e-4
    slope_x = (height(x + h, y) - height(x - h, y)) / (2 * h)
    slope_y = (height(x, y + h) - height(x, y - h)) / (2 * h)
    t, s = tip(x, y, z), sample(x, y, z)
    gt, gs = gradient(tip, x, y, z), gradient(sample, x, y, z)
    flux = [t * b - s * a for a, b in zip(gt, gs)]
    total = flux[2] - slope_x * flux[0] - slope_y * flux[1]
    return -H2M * total.sum() * step**2


def flat(level):
    return lambda x, y: level + 0 * x


def wavy(x, y):
    return 0.25 + 0.05 * np.sin(5 * x) * np.cos(4 * y)


g_row = 2 * np.pi / 0.8
kx, ky = 4.0, -3.0


def sample_state(x, y, z):
    q1 = np.sqrt(kappa**2 + kx**2 + ky**2)
    q2 = np.sqrt(kappa**2 + g_row**2)
    return (np.exp(1j * (kx * x + ky * y) - q1 * z)
            + 0.5 * np.cos(g_row * x) * np.exp(-q2 * z))


M_formula = 4 * np.pi * H2M * C * sample_state(*r0)
M_surfaces = [bardeen(tip_s, sample_state, s)
              for s in (flat(0.15), flat(0.30), wavy)]
surface_error = max(abs(m / M_formula - 1) for m in M_surfaces)
assert surface_error < 1e-5

# p_z tip: the matrix element follows the height derivative of the state
M_p = bardeen(tip_pz, sample_state, flat(0.25))
M_p_formula = 4 * np.pi * H2M * C / kappa * gradient(sample_state, *r0)[2]
assert abs(M_p / M_p_formula - 1) < 1e-5

# states of unequal energy: the integral must depend on the surface
mismatch = 0.5
kappa_off = np.sqrt((phi - mismatch) / H2M)
M_off = [bardeen(tip_s, lambda x, y, z: np.exp(-kappa_off * z), flat(a))
         for a in (0.10, 0.40)]
off_change = abs(M_off[1] / M_off[0] - 1)
assert off_change > 0.05

# ---- absolute size of M: exact splitting of two zero-range wells ----
roots = [brentq(lambda k: k - s * np.exp(-k * z0) / z0 - kappa,
                0.8 * kappa, 1.2 * kappa, xtol=1e-13) for s in (1, -1)]
split_exact = H2M * (roots[0]**2 - roots[1]**2)
c_zero = np.sqrt(kappa / (2 * np.pi))
split_formula = 2 * 4 * np.pi * H2M * c_zero * (
    c_zero * np.exp(-kappa * z0) / z0)
assert abs(split_exact / split_formula - 1) < 2e-3


# ---- golden rule against exact scattering on a chain (hopping -1) ----
def transmission(links, energy):
    k = np.arccos(-energy / 2)
    n = len(links) + 1
    matrix = np.diag(np.full(n, energy, dtype=complex))
    for i, w in enumerate(links):
        matrix[i, i + 1] = matrix[i + 1, i] = w
    matrix[0, 0] += np.exp(1j * k)
    matrix[-1, -1] += np.exp(1j * k)
    source = np.zeros(n, dtype=complex)
    source[0] = 2j * np.sin(k)
    return abs(np.linalg.solve(matrix, source)[-1])**2


levels, vectors = eigh_tridiagonal(np.zeros(500), -np.ones(499))
i = 310
end_density = vectors[0, i]**2 / ((levels[i + 1] - levels[i - 1]) / 2)
weak = 0.01
T_exact = transmission([weak], levels[i])
T_golden = 4 * np.pi**2 * weak**2 * end_density**2
assert abs(T_exact / T_golden - 1) < 2e-3
# resonant level between two leads, each width = 2 w^2 at band centre
wa, wb = 0.2, 0.07
ga, gb = 2 * wa**2, 2 * wb**2
assert abs(transmission([wa, wb], 0.0) / (4 * ga * gb / (ga + gb)**2) - 1) < 1e-9

# ---- local density of the free-electron sample ----
nodes, weights = np.polynomial.legendre.leggauss(100)


def ldos(energy, z):
    top = np.sqrt(energy / H2M)
    k = top * (nodes + 1) / 2
    f = k**2 / k_step**2 * np.exp(-2 * z * np.sqrt(k_step**2 - k**2))
    return np.sum(weights * f) * top / 2 / (2 * np.pi**2 * H2M)


rho = ldos(fermi, z0)
rho_apex = ldos(fermi, gap)
# independent road: explicit sum over the levels of a long closed film
L = 4000.0
n = np.arange(1, int(k_f * L / np.pi) + 3)
k = n * np.pi / L
for _ in range(30):
    k = (n * np.pi - np.arctan(k / np.sqrt(k_step**2 - k**2))) / L
k = k[k <= k_f]
decay = np.sqrt(k_step**2 - k**2)
inside = L / 2 - np.sin(2 * k * L) / (4 * k)
edge2 = np.sin(k * L)**2
prob = edge2 * np.exp(-2 * decay * z0) / (inside + edge2 / (2 * decay))
rho_sum = prob.sum() / (4 * np.pi * H2M)
assert abs(rho_sum / rho - 1) < 5e-3

# ---- conductance; sample width also summed from Bardeen integrals ----
D_t = 2 / (np.pi * width)
G_ratio = 4 * np.pi**2 * (4 * np.pi * H2M)**2 * C2 * D_t * rho
gamma_s = 2 * np.pi * (4 * np.pi * H2M)**2 * C2 * rho
r_nodes, r_weights = np.polynomial.legendre.leggauss(300)
r = 1.5 * (r_nodes + 1)
d = 0.3
dist = np.sqrt(r**2 + d**2)
t = C * np.exp(-kappa * dist) / dist
dt = (kappa + 1 / dist) * t * d / dist
gamma_sum = 0.0
for node, weight in zip(nodes, weights):
    kz = k_f * (node + 1) / 2
    q = np.sqrt(k_step**2 - kz**2)
    s = j0(np.sqrt(k_f**2 - kz**2) * r) * np.exp(-q * (z0 - d))
    M = -H2M * np.sum(1.5 * r_weights * 2 * np.pi * r * (-q * t * s - s * dt))
    gamma_sum += weight * k_f / 2 * kz**2 / k_step**2 * M**2
gamma_sum *= 2 * np.pi / (2 * np.pi**2 * H2M)
assert abs(4 * gamma_sum / width / G_ratio - 1) < 1e-5
conductance = G_ratio * G0
current = conductance * bias
log_decay = -(np.log(ldos(fermi, z0 + 1e-4))
              - np.log(ldos(fermi, z0 - 1e-4))) / 2e-4


# ---- constant-current corrugation of a single zone-centre state ----
amplitude = 0.5


def corrugation(period, p_tip):
    q = np.sqrt(kappa**2 + (2 * np.pi / period)**2)
    b = amplitude * (q / kappa if p_tip else 1.0)

    def signal(sign, z):
        return (np.exp(-kappa * z) + sign * b * np.exp(-q * z))**2
    target = signal(-1, z0)
    top = brentq(lambda z: signal(1, z) / target - 1, z0, z0 + 0.1, xtol=1e-14)
    estimate = 2 * b * np.exp(-(q - kappa) * z0) / kappa
    assert abs((top - z0) / estimate - 1) < 0.06
    return 1000 * (top - z0)


corr = {(a, p): corrugation(a, p) for a in (0.8, 0.25) for p in (False, True)}

# ---- sizes of neglected effects ----
def window_ratio(v):
    return quad(lambda e: ldos(fermi + e, z0), 0, v)[0] / (v * rho)


kT = sc.k * temperature / sc.e
thermal = quad(lambda u: ldos(fermi + u * kT, z0) / rho
               / (4 * np.cosh(u / 2)**2), -30, 30)[0] - 1
repeated = 1 - 1 / (1 + gamma_s / width)**2
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # eV nm
image = coulomb * np.log(2) / gap
series = np.arange(1, 200001)
image_sum = -coulomb / gap * np.sum((-1.0)**series / series)
assert abs(image_sum / image - 1) < 1e-4
image_factor = np.exp(2 * gap * (kappa - np.sqrt((phi - image) / H2M)))

print(f"Fermi energy above band bottom: {fermi:.2f} eV")
print(f"work function: {phi:.2f} eV")
print(f"tip radius R: {radius:.2f} nm")
print(f"centre height z0: {z0:.2f} nm")
print(f"gap z0 - R: {gap:.2f} nm")
print(f"tip level width: {width:.2f} eV")
print(f"bias: {1000*bias:.0f} mV; temperature: {temperature:.0f} K")
print(f"hbar^2/2m: {H2M:.5f} eV nm^2")
print(f"kappa: {kappa:.3f} 1/nm")
print(f"k_F: {k_f:.3f} 1/nm; k0: {k_step:.3f} 1/nm")
print(f"well wave number q_w: {q_well:.3f} 1/nm")
print(f"tip tail C^2: {C2:.3f} 1/nm")
print(f"tip density D_t: {D_t:.4f} 1/eV per spin")
print(f"Bardeen/formula, largest error on 3 surfaces: {surface_error:.1e}")
print(f"energy mismatch tried: {mismatch:.2f} eV")
print(f"change of M between planes 0.10 and 0.40 nm: {100*off_change:.1f} %")
print(f"two-well splitting, exact: {1000*split_exact:.4f} meV")
print(f"two-well splitting, 2|M|: {1000*split_formula:.4f} meV")
print(f"weak-link transmission, exact: {T_exact:.5e}")
print(f"weak-link transmission, golden rule: {T_golden:.5e}")
print(f"rho_s at centre: {rho:.4e} 1/(eV nm^3) per spin")
print(f"rho_s at centre, sum over film levels: {rho_sum:.4e} 1/(eV nm^3)")
print(f"rho_s at apex: {rho_apex:.4e} 1/(eV nm^3) per spin")
print(f"apex/centre density ratio: {rho_apex/rho:.1f}")
print(f"level width due to sample: {gamma_s:.4e} eV")
print(f"G/(2e^2/h): {G_ratio:.4e}")
print(f"conductance: {conductance*1e9:.3f} nS")
print(f"current: {current*1e12:.2f} pA = {current*1e9:.4f} nA")
print(f"2 kappa: {2*kappa:.2f} 1/nm")
print(f"-d ln G/dz0: {log_decay:.2f} 1/nm")
print(f"current ratio for 0.1 nm approach: {ldos(fermi, z0-0.1)/rho:.2f}")
print(f"lateral amplitude at z=0: {amplitude:.2f}")
for a in (0.8, 0.25):
    ratio = np.sqrt(kappa**2 + (2*np.pi/a)**2) / kappa
    print(f"period {a:.2f} nm: q/kappa = {ratio:.3f}")
    print(f"  corrugation, s tip: {corr[(a, False)]:.4f} pm")
    print(f"  corrugation, p_z tip: {corr[(a, True)]:.4f} pm")
print(f"mean/Fermi-level rho_s over 20 mV window: {window_ratio(bias):.4f}")
print(f"mean/Fermi-level rho_s over 1 V window: {window_ratio(1.0):.3f}")
print(f"thermal change of G from rho_s alone, D_t held fixed: {100*thermal:.3f} %")
print(f"repeated-tunnelling reduction of G: {100*repeated:.4f} %")
print(f"mid-gap image lowering, parallel plates: {image:.2f} eV")
print(f"current factor from that lowering: {image_factor:.1f}")
print("checks complete")
```

Printed output:

```
Fermi energy above band bottom: 5.50 eV
work function: 5.00 eV
tip radius R: 0.15 nm
centre height z0: 0.60 nm
gap z0 - R: 0.45 nm
tip level width: 1.00 eV
bias: 20 mV; temperature: 300 K
hbar^2/2m: 0.03810 eV nm^2
kappa: 11.456 1/nm
k_F: 12.015 1/nm; k0: 16.601 1/nm
well wave number q_w: 14.852 1/nm
tip tail C^2: 13.072 1/nm
tip density D_t: 0.6366 1/eV per spin
Bardeen/formula, largest error on 3 surfaces: 2.8e-07
energy mismatch tried: 0.50 eV
change of M between planes 0.10 and 0.40 nm: 19.3 %
two-well splitting, exact: 3.0113 meV
two-well splitting, 2|M|: 3.0113 meV
weak-link transmission, exact: 3.45090e-04
weak-link transmission, golden rule: 3.45144e-04
rho_s at centre: 5.8167e-07 1/(eV nm^3) per spin
rho_s at centre, sum over film levels: 5.8191e-07 1/(eV nm^3)
rho_s at apex: 2.3575e-05 1/(eV nm^3) per spin
apex/centre density ratio: 40.5
level width due to sample: 1.0951e-05 eV
G/(2e^2/h): 4.3805e-05
conductance: 3.394 nS
current: 67.88 pA = 0.0679 nA
2 kappa: 22.91 1/nm
-d ln G/dz0: 24.49 1/nm
current ratio for 0.1 nm approach: 11.72
lateral amplitude at z=0: 0.50
period 0.80 nm: q/kappa = 1.212
  corrugation, s tip: 19.9278 pm
  corrugation, p_z tip: 24.1207 pm
period 0.25 nm: q/kappa = 2.411
  corrugation, s tip: 0.0054 pm
  corrugation, p_z tip: 0.0129 pm
mean/Fermi-level rho_s over 20 mV window: 1.0141
mean/Fermi-level rho_s over 1 V window: 2.236
thermal change of G from rho_s alone, D_t held fixed: 0.226 %
repeated-tunnelling reduction of G: 0.0022 %
mid-gap image lowering, parallel plates: 2.22 eV
current factor from that lowering: 13.7
checks complete
```
